# Does near-field radiative heat flux diverge when two bodies touch?: verification in Python

```python
"""
Near-field heat flux between two identical half-spaces across a gap d.
Result under test: the local law q = A/d^2 diverges at d -> 0, but the flux
has a finite contact limit when the electrons respond nonlocally and the
background permittivity is lossless, as it is here, or when the in-plane
wavevector k is limited to an atomic-scale value k_cut.
Symbols: w angular frequency, wp screened plasma frequency, gamma damping,
beta hydrodynamic velocity, vF Fermi velocity, eps_inf background permittivity,
tau transmission per channel, r electrostatic reflection coefficient.
All quantities are in SI units unless a comment says otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import spence

hbar, kB, c = sc.hbar, sc.k, sc.c
T1, T2 = 400.0, 300.0
density, mass_ratio, eps_inf = 2.5e24, 0.05, 4.0
gamma, cell = 2.0e13, 0.5e-9
mass = mass_ratio * sc.m_e
wp = np.sqrt(density * sc.e**2 / (sc.epsilon_0 * eps_inf * mass))
kF = (3 * np.pi**2 * density) ** (1 / 3)
vF = hbar * kF / mass
beta = np.sqrt(3 / 5) * vF
k_cut = 2 * np.sqrt(np.pi) / cell


def close(x, y, tol):
    return abs(x - y) <= tol * abs(y)


def gauss(lo, hi, n):
    x, g = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (x + 1) / 2, g * (hi - lo) / 2


def make_grid(nw, nk, kmin=1e3, kmax=1e11, wmax=1.5e15):
    w, gw = gauss(0, wmax, nw)
    u, gu = gauss(np.log(kmin), np.log(kmax), nk)
    return w[:, None], gw, np.exp(u)[None, :], gu


def theta_difference(w):
    return (hbar * w / np.expm1(hbar * w / (kB * T1))
            - hbar * w / np.expm1(hbar * w / (kB * T2)))


def integrate(tau, grid):
    w, gw, k, gu = grid
    per_frequency = (tau * k**2) @ gu / (2 * np.pi)
    return np.sum(gw * theta_difference(w[:, 0]) * per_frequency) / (2 * np.pi)


def transmission(eps, k, d):
    r = (eps - 1) / (eps + 1)
    decay = np.exp(-2 * k * d)
    return 4 * r.imag**2 * decay / abs(1 - r**2 * decay)**2


def flux(eps, grid, d):
    return integrate(transmission(eps, grid[2], d), grid)


def eps_local(w):
    return eps_inf * (1 - wp**2 / (w * (w + 1j * gamma)))


def kappa(w, k, b):
    return np.sqrt(k**2 + (wp**2 - w**2 - 1j * gamma * w) / b**2)


def eps_hydro(w, k, b=beta):
    q = kappa(w, k, b)
    return eps_inf / (1 - wp**2 / (b**2 * q * (q + k)))


# Transmission from explicit current fluctuations and Joule heating.
# In this test lengths are in units of 1/k and epsilon_0 = 1.
e1, e2, gap = -1.7 + 0.6j, 2.3 + 0.9j, 0.4


def potential_in_receiver(depth):
    direct = np.exp(-depth) / (2 * e1)
    m = np.array([[1, -1, -1, 0],
                  [e1, 1, -1, 0],
                  [0, np.exp(-gap), np.exp(gap), -1],
                  [0, -np.exp(-gap), np.exp(gap), e2]], complex)
    return np.linalg.solve(m, [-direct, e1 * direct, 0, 0])[3]


depths, gd = gauss(0, 20, 50)
heating = 0.0
for h, g in zip(depths, gd):
    t = potential_in_receiver(h)
    slope = (potential_in_receiver(h + 1e-4)
             - potential_in_receiver(h - 1e-4)) / 2e-4
    heating += g * (abs(t)**2 + abs(slope)**2)
tau_sources = 4 * e1.imag * e2.imag * heating
r1, r2 = (e1 - 1) / (e1 + 1), (e2 - 1) / (e2 + 1)
tau_formula = (4 * r1.imag * r2.imag * np.exp(-2 * gap)
               / abs(1 - r1 * r2 * np.exp(-2 * gap))**2)
assert close(tau_sources, tau_formula, 1e-6)

# Local law: dilogarithm formula against direct two-dimensional quadrature.
grid = make_grid(600, 600)
w, gw, k, gu = grid
loc = eps_local(w)
r = ((loc - 1) / (loc + 1))[:, 0]
shape = 2 * r.imag / r.real * spence(1 - r**2).imag
weight = gw * theta_difference(w[:, 0])
A = np.sum(weight * shape) / (16 * np.pi**2)
assert close(flux(loc, grid, 1e-8) * 1e-16, A, 1e-3)


def retarded_flux(d):
    """Evanescent p and s fluxes; the k grid here is vacuum decay rate."""
    g = make_grid(600, 600, kmin=1e2)
    ww, q = g[0], g[2]
    e = eps_local(ww)
    q1 = np.sqrt(q**2 + (1 - e) * ww**2 / c**2)
    result = []
    for refl in ((e * q - q1) / (e * q + q1), (q - q1) / (q + q1)):
        decay = np.exp(-2 * q * d)
        tau = 4 * refl.imag**2 * decay / abs(1 - refl**2 * decay)**2
        result.append(integrate(tau, g))
    return result


ret = {d: retarded_flux(d) for d in (1e-7, 1e-8, 1e-9, 1e-10)}
assert close(ret[1e-9][0] * 1e-18, A, 0.01)
assert close(ret[1e-9][1], ret[1e-10][1], 0.02)
blackbody = sc.sigma * (T1**4 - T2**4)
# Two polarizations, unit transmission, all k below w/c.
wb = w[:, 0]
assert close(np.sum(weight * wb**2) / (4 * np.pi**2 * c**2), blackbody, 1e-5)

# Channel bound and the local model with a hard wavevector cutoff.
bound = kB**2 * k_cut**2 * (T1**2 - T2**2) / (48 * hbar)
assert close(k_cut**2 * np.sum(weight) / (8 * np.pi**2), bound, 1e-6)
grid_cut = make_grid(600, 600, kmax=k_cut)
q_cut0 = k_cut**2 / (8 * np.pi**2) * np.sum(
    weight * (loc.imag / abs(loc))[:, 0]**2)
assert close(flux(loc, grid_cut, 0.0), q_cut0, 1e-5)
assert q_cut0 < bound

# Hydrodynamic surface response from numerical boundary matching.
for wt, kt in ((0.6 * wp, 0.3 * wp / beta), (1.4 * wp, 0.8 * wp / beta)):
    s = kappa(wt, kt, beta) / kt
    b2 = (beta * kt / wp)**2
    m = np.array([[1, 1, 1], [-1, eps_inf, eps_inf * s],
                  [0, -1, -s + b2 * s * (s**2 - 1)]], complex)
    r_match = np.linalg.solve(m, [1, 1, 0])[0]
    es = eps_hydro(wt, kt)
    assert abs(r_match - (es - 1) / (es + 1)) < 1e-10

# Hydrodynamic flux, its limits and its numerical convergence.
hyd = eps_hydro(w, k)
for d in (0.0, 1e-9, 1e-8):
    assert transmission(hyd, k, d).max() <= 1 + 1e-10
q_hyd0 = flux(hyd, grid, 0.0)
fine = make_grid(1000, 1000)
assert close(flux(eps_hydro(fine[0], fine[2]), fine, 0.0), q_hyd0, 1e-3)
assert close(flux(hyd, grid, 1e-12), q_hyd0, 0.01)
assert close(flux(hyd, grid, 1e-6) * 1e-12, A, 0.03)
hyd_cut = eps_hydro(grid_cut[0], grid_cut[2])
q_hyd0_cut = flux(hyd_cut, grid_cut, 0.0)
assert close(q_hyd0_cut, q_hyd0, 1e-3)
q_half_beta = flux(eps_hydro(w, k, beta / 2), grid, 0.0)
assert close(q_half_beta, 4 * q_hyd0, 1e-3)


def tail(wt, kt):
    return (3 * wp**2 * gamma * wt / (8 * beta**4 * kt**4))**2


k_far = 50 * wp / beta
assert close(transmission(eps_hydro(wp, k_far), k_far, 0.0),
             tail(wp, k_far), 0.01)
k_tail = 2 * np.maximum(w, wp) / beta * np.linspace(1, 10, 30)[None, :]
tail_ratio = (transmission(eps_hydro(w, k_tail), k_tail, 0.0)
              / tail(w, k_tail)).max()
assert tail_ratio < 3


# Kinetic electrons: number-conserving Boltzmann response.
def kinetic_factor(wt, K, damping):
    z = (wt + 1j * damping) / (K * vF)
    L = np.log((z + 1) / (z - 1))
    return (1 - z * L / 2) / (1 - 1j * damping * L / (2 * K * vF))


def eps_bulk_kinetic(wt, K):
    return eps_inf * (1 + 3 * wp**2 / (K * vF)**2
                      * kinetic_factor(wt, K, gamma))


def eps_bulk_hydro(wt, K):
    return eps_inf * (1 - wp**2 / (wt * (wt + 1j * gamma) - (beta * K)**2))


# Solve the angular Boltzmann equation directly for one wave.
mu, gm = gauss(-1, 1, 200)
wt, Kt = 0.8 * wp, 1.3 * wp / vF
matrix = (np.diag(gamma - 1j * wt + 1j * Kt * vF * mu)
          - gamma * np.ones((200, 1)) * gm[None, :] / 2)
response = np.linalg.solve(matrix, -1j * Kt * vF * mu)
assert abs(-np.sum(gm * response) / 2
           - kinetic_factor(wt, Kt, gamma)) < 1e-6
# Long waves: the kinetic response must give beta^2 = (3/5) vF^2.
Ks = 0.1 * wp / vF
f = kinetic_factor(wp, Ks, 1e-6 * wp).real
beta2_kinetic = (-3 * f * (wp / (Ks * vF))**2 - 1) * (wp / Ks)**2
assert close(beta2_kinetic, beta**2, 0.02)


def surface_eps(bulk, wt, kt):
    """Specular surface: integrate over the normal wavevector k*sinh(t)."""
    total = 0
    for t, g in zip(*gauss(0, 12, 400)):
        total = total + g / np.cosh(t) / bulk(wt, kt * np.cosh(t))
    return np.pi / (2 * total)


small = make_grid(200, 140, kmin=1e5, kmax=1e10, wmax=1.0e15)
hyd_integral = surface_eps(eps_bulk_hydro, small[0], small[2])
assert close(flux(hyd_integral, small, 0.0), q_hyd0, 0.01)
kin = surface_eps(eps_bulk_kinetic, small[0], small[2])
q_kin0 = flux(kin, small, 0.0)
assert close(flux(kin, small, 1e-12), q_kin0, 0.01)
inner = small[2][0] < 3e9
q_kin_inner = integrate(transmission(kin, small[2], 0.0) * inner, small)
assert close(q_kin_inner, q_kin0, 0.01)


def half_gap(eps, g):
    def excess(logd):
        d = 10**logd
        return flux(eps, g, d) * d**2 / A - 0.5
    return 10**brentq(excess, -11, -6, xtol=1e-5)


half_hyd, half_kin = half_gap(hyd, grid), half_gap(kin, small)
sat_hyd, sat_kin = np.sqrt(A / q_hyd0), np.sqrt(A / q_kin0)
sat_cut = np.sqrt(A / q_cut0)
assert sat_hyd > sat_cut and sat_kin > sat_cut

print(f"temperatures: {T1:.0f} and {T2:.0f} K")
print(f"carrier density: {density:.2e} m^-3")
print(f"effective mass / electron mass: {mass_ratio}")
print(f"background permittivity: {eps_inf}")
print(f"damping rate: {gamma:.2e} s^-1")
print(f"surface cell length: {cell*1e9:.2f} nm")
print(f"plasma frequency wp: {wp:.4e} rad/s")
print(f"Fermi wavevector: {kF:.4e} m^-1")
print(f"Fermi velocity: {vF:.4e} m/s")
print(f"hydrodynamic beta: {beta:.4e} m/s")
print(f"beta/wp: {beta/wp*1e9:.3f} nm")
print(f"cutoff k_cut: {k_cut:.4e} m^-1; 1/k_cut: {1e9/k_cut:.3f} nm")
print(f"local coefficient A: {A:.4e} W")
print(f"blackbody flux: {blackbody:.1f} W/m^2")
print(f"source-test transmission: {tau_sources:.6f}")
print(f"same from reflection formula: {tau_formula:.6f}")
for d, (qp, qs) in ret.items():
    print(f"retarded local, d={d*1e9:g} nm: p*d^2/A={qp*d*d/A:.4f},"
          f" s={qs:.4e} W/m^2")
print("fluxes in W/m^2: local law, local+cutoff, hydro, kinetic")
for d in (1e-7, 3e-8, 1e-8, 3e-9, 1e-9, 3e-10, 1e-10):
    print(f"d={d*1e9:g} nm: {A/d**2:.3e}, {flux(loc, grid_cut, d):.3e},"
          f" {flux(hyd, grid, d):.3e}, {flux(kin, small, d):.3e}")
print(f"contact flux, local+cutoff: {q_cut0:.3e} W/m^2")
print(f"contact flux, hydro: {q_hyd0:.3e} W/m^2")
print(f"contact flux, hydro+cutoff: {q_hyd0_cut:.3e} W/m^2")
print(f"contact flux, kinetic: {q_kin0:.3e} W/m^2")
print(f"channel bound with k_cut: {bound:.3e} W/m^2")
print(f"contact flux ratio, beta halved: {q_half_beta/q_hyd0:.4f}")
print(f"largest tail ratio: {tail_ratio:.3f}")
print(f"saturation length, local+cutoff: {sat_cut*1e9:.3f} nm")
print(f"saturation length, hydro: {sat_hyd*1e9:.3f} nm")
print(f"saturation length, kinetic: {sat_kin*1e9:.3f} nm")
print(f"gap at half the local law, hydro: {half_hyd*1e9:.2f} nm")
print(f"gap at half the local law, kinetic: {half_kin*1e9:.2f} nm")
print("all good")
```

Output:

```
temperatures: 400 and 300 K
carrier density: 2.50e+24 m^-3
effective mass / electron mass: 0.05
background permittivity: 4.0
damping rate: 2.00e+13 s^-1
surface cell length: 0.50 nm
plasma frequency wp: 1.9946e+14 rad/s
Fermi wavevector: 4.1988e+08 m^-1
Fermi velocity: 9.7216e+05 m/s
hydrodynamic beta: 7.5303e+05 m/s
beta/wp: 3.775 nm
cutoff k_cut: 7.0898e+09 m^-1; 1/k_cut: 0.141 nm
local coefficient A: 9.3130e-10 W
blackbody flux: 992.3 W/m^2
source-test transmission: 0.714261
same from reflection formula: 0.714261
retarded local, d=100 nm: p*d^2/A=1.0016, s=3.6918e+02 W/m^2
retarded local, d=10 nm: p*d^2/A=0.9999, s=4.1692e+02 W/m^2
retarded local, d=1 nm: p*d^2/A=1.0000, s=4.2250e+02 W/m^2
retarded local, d=0.1 nm: p*d^2/A=1.0000, s=4.2307e+02 W/m^2
fluxes in W/m^2: local law, local+cutoff, hydro, kinetic
d=100 nm: 9.313e+04, 9.313e+04, 8.246e+04, 8.245e+04
d=30 nm: 1.035e+06, 1.035e+06, 6.961e+05, 6.962e+05
d=10 nm: 9.313e+06, 9.313e+06, 3.277e+06, 3.312e+06
d=3 nm: 1.035e+08, 1.035e+08, 9.536e+06, 1.058e+07
d=1 nm: 9.313e+08, 9.313e+08, 1.563e+07, 2.076e+07
d=0.3 nm: 1.035e+10, 8.600e+09, 1.975e+07, 3.120e+07
d=0.1 nm: 9.313e+10, 1.884e+10, 2.137e+07, 3.663e+07
contact flux, local+cutoff: 3.289e+10 W/m^2
contact flux, hydro: 2.229e+07 W/m^2
contact flux, hydro+cutoff: 2.229e+07 W/m^2
contact flux, kinetic: 4.022e+07 W/m^2
channel bound with k_cut: 1.325e+11 W/m^2
contact flux ratio, beta halved: 4.0000
largest tail ratio: 2.558
saturation length, local+cutoff: 0.168 nm
saturation length, hydro: 6.463 nm
saturation length, kinetic: 4.812 nm
gap at half the local law, hydro: 16.30 nm
gap at half the local law, kinetic: 16.24 nm
all good
```
